# Why the majority component often diffuses faster in Cu3Au-type compounds: a program that tests the result

```python
"""
Result under test: in an ordered A3B compound of Cu3Au type (B on cube corners,
A on face centres) with nearest-neighbour vacancy jumps, the A sublattice is
connected and the B sublattice is not. A therefore diffuses without disorder,
while B needs antisites and is slower when order is strong.

Symbols: a cube edge; w energy gain per unlike neighbour pair; n number of B
atoms on A sites per cell; f tracer correlation factor; D tracer diffusivity.
Lattice coordinates are integers in units of a/2, so a jump has squared length 2.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import cg
from scipy.special import gammaln

JUMPS = np.array([d for d in product((-1, 0, 1), repeat=3)
                  if sum(abs(c) for c in d) == 2])
SECOND = np.array([d for d in product((-2, 0, 2), repeat=3)
                   if sum(abs(c) for c in d) == 2])


def geometry(cells, vectors=JUMPS):
    """Periodic fcc lattice: points, lookup table, neighbours, corner mask."""
    size = 2 * cells
    grid = np.indices((size, size, size)).reshape(3, -1).T
    points = grid[grid.sum(axis=1) % 2 == 0]
    lookup = -np.ones((size, size, size), dtype=int)
    lookup[tuple(points.T)] = np.arange(len(points))
    moved = (points[:, None, :] + vectors[None, :, :]) % size
    neighbours = lookup[moved[..., 0], moved[..., 1], moved[..., 2]]
    corner = (points % 2 == 0).all(axis=1)
    return points, lookup, neighbours, corner


def component_count(neighbours, members):
    """Number of connected pieces of the graph restricted to member sites."""
    start = np.repeat(np.arange(len(members)), neighbours.shape[1])
    end = neighbours.ravel()
    keep = members[start] & members[end]
    graph = coo_matrix((np.ones(keep.sum()), (start[keep], end[keep])),
                       shape=(len(members), len(members))).tocsr()
    graph = graph[members][:, members]
    return connected_components(graph, directed=False)[0]


def correlation_factor(cells):
    """f on the A sublattice from the joint tracer-vacancy Markov chain."""
    points, lookup, neighbours, corner = geometry(cells)
    size, count = 2 * cells, len(points)
    origins = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
    parity_type = np.argmin(points % 2, axis=1)
    origin_site = lookup[tuple(origins.T)]
    start, end, step = [], [], []
    for kind in range(3):
        vacancy = np.flatnonzero(~corner)
        vacancy = vacancy[vacancy != origin_site[kind]]
        for j, vector in enumerate(JUMPS):
            target = neighbours[vacancy, j]
            allowed = ~corner[target]
            old, new = vacancy[allowed], target[allowed]
            hit = new == origin_site[kind]
            final = kind * count + new
            new_kind = parity_type[old[hit]]
            shifted = (origins[kind] + origins[new_kind] - points[old[hit]]) % size
            final[hit] = new_kind * count + lookup[tuple(shifted.T)]
            start.append(kind * count + old)
            end.append(final)
            step.append(np.where(hit, -vector[0], 0))
    start, end, step = map(np.concatenate, (start, end, step))
    total = 3 * count
    rates = coo_matrix((np.ones(len(start)), (start, end)),
                       shape=(total, total)).tocsr()
    assert abs(rates - rates.T).max() == 0
    minus_generator = diags(np.asarray(rates.sum(axis=1)).ravel()) - rates
    drift = np.bincount(start, weights=step, minlength=total)
    corrector, info = cg(minus_generator.tocsr(), drift)
    assert info == 0
    corrected = step + corrector[end] - corrector[start]
    return np.sum(corrected**2) / np.sum(step**2)


def simulate(lattice, w_over_kT, ordered, confined, warm, run, replicas, seed):
    """Kinetic Monte Carlo with one vacancy per periodic cell."""
    _, _, neighbours, corner = lattice
    rng = np.random.default_rng(seed)
    count = len(corner)
    rows = np.arange(replicas)
    column = rows[:, None]
    if ordered:
        is_b = np.tile(corner, (replicas, 1))
    else:
        is_b = rng.random((replicas, count)).argsort(axis=1) < count // 4
    atom_is_b = is_b.copy()
    vacancy = np.argmax(rng.random((replicas, count)) * (~is_b), axis=1)
    label = np.tile(np.arange(count), (replicas, 1))
    displacement = np.zeros((replicas, count, 3), dtype=int)
    b_near = is_b[:, neighbours].sum(axis=2)
    antisites = (is_b & ~corner).sum(axis=1)
    weighted, duration, b_jumps = 0.0, 0.0, 0
    first = run // 3
    squares = []
    for number in range(1, warm + run + 1):
        near = neighbours[vacancy]
        b_atom = is_b[column, near]
        near_b = b_near[column, near]
        here_b = b_near[rows, vacancy][:, None]
        # Unlike bonds of the jumping atom before and after its jump.
        gain = np.where(b_atom, 1 - here_b + near_b, here_b - near_b)
        rate = np.exp(0.5 * w_over_kT * gain)
        if confined:
            rate = rate * ~corner[near]
        cumulative = np.cumsum(rate, axis=1)
        total = cumulative[:, -1]
        draw = rng.random(replicas) * total
        choice = (cumulative < draw[:, None]).sum(axis=1)
        if number > warm:
            weighted += np.sum(antisites / total)
            duration += np.sum(1 / total)
        source = near[rows, choice]
        atom = label[rows, source]
        displacement[rows, atom] -= JUMPS[choice]
        label[rows, source] = label[rows, vacancy]
        label[rows, vacancy] = atom
        moved_b = is_b[rows, source]
        is_b[rows, vacancy] = moved_b
        is_b[rows, source] = False
        chosen = np.flatnonzero(moved_b)
        if len(chosen):
            b_near[chosen[:, None], neighbours[source[chosen]]] -= 1
            b_near[chosen[:, None], neighbours[vacancy[chosen]]] += 1
            antisites[chosen] += (corner[source[chosen]].astype(int)
                                  - corner[vacancy[chosen]].astype(int))
        if number > warm + first:
            b_jumps += len(chosen)
        vacancy = source
        if number == warm:
            displacement[:] = 0
        if number in (warm + first, warm + run):
            length2 = (displacement**2).sum(axis=2)
            squares.append(((length2 * ~atom_is_b).sum(axis=1),
                            (length2 * atom_is_b).sum(axis=1)))
    a_growth = squares[1][0] - squares[0][0]
    b_growth = squares[1][1] - squares[0][1]
    number_b = count // 4
    number_a = count - number_b - 1
    ratio = (b_growth.mean() / number_b) / (a_growth.mean() / number_a)
    residual = b_growth / number_b - ratio * a_growth / number_a
    error = (residual.std(ddof=1) / np.sqrt(replicas)
             / (a_growth.mean() / number_a))
    return {"ratio": ratio, "error": error,
            "antisite": weighted / duration / number_b,
            "a_square": a_growth.mean(), "b_square": b_growth.mean(),
            "b_jumps": b_jumps / replicas, "steps": run - first}


# Connectivity of the two sublattices.
lattice = geometry(4)
points, lookup, neighbours, corner = lattice
a_site, b_site = np.flatnonzero(~corner)[0], np.flatnonzero(corner)[0]
a_to_a = int((~corner[neighbours[a_site]]).sum())
a_to_b = int(corner[neighbours[a_site]].sum())
b_to_a = int((~corner[neighbours[b_site]]).sum())
b_to_b = int(corner[neighbours[b_site]].sum())
a_pieces = component_count(neighbours, ~corner)
b_pieces = component_count(neighbours, corner)
b_second = component_count(geometry(4, SECOND)[2], corner)
assert a_pieces == 1 and b_pieces == corner.sum() and b_second == 1


# Small-wavevector decay of a density wave gives D without a jump-sum formula.
def wave_diffusivity(rate_aa, rate_ab, rate_ba, a_only=False):
    basis = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]])
    wave = 0.01 * np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
    matrix = np.zeros((4, 4), dtype=complex)
    for i, position in enumerate(basis):
        for vector in JUMPS:
            final = (position + vector) % 2
            j = int(np.flatnonzero((basis == final).all(axis=1))[0])
            rate = rate_ba if i == 0 else (rate_ab if j == 0 else rate_aa)
            matrix[i, i] -= rate
            matrix[j, i] += rate * np.exp(-0.5j * wave @ vector)
    if a_only:
        matrix = matrix[1:, 1:]
    return -np.linalg.eigvals(matrix).real.max() / (wave @ wave)


vacancy_d = wave_diffusivity(1.0, 0.0, 0.0, a_only=True)
assert abs(vacancy_d / (2 / 3) - 1) < 1e-3
for trial_n, rate_aa, rate_ab in ((0.01, 1.0, 0.4), (0.2, 0.3, 2.0)):
    rate_ba = trial_n * rate_ab / (3 * (1 - trial_n))
    measured = wave_diffusivity(rate_aa, rate_ab, rate_ba)
    assert abs(measured / (2 / 3 * trial_n * (rate_aa + rate_ab)) - 1) < 1e-3

# Correlation factor and its large-cell limit.
f4, f6, f8, f10 = [correlation_factor(cells) for cells in (4, 6, 8, 10)]
slope = (f6 - f10) / (6**-3 - 10**-3)
f_limit = f10 - slope * 10**-3
assert abs(f_limit + slope * 8**-3 - f8) < 5e-4
free_a = simulate(lattice, 0.0, True, True, 500, 3000, 300, 11)
f_simulated = free_a["a_square"] / (2 * free_a["steps"])
assert abs(f_simulated - f4) < 0.02

# Example inputs: rough values in the regime of a Cu3Au film.
temperature, hours = 550.0, 10.0
edge_nm, w_ev = 0.375, 0.062
formation_ev, migration_ev, attempt = 0.90, 0.75, 1e13
kT = k_joule * temperature / charge


# Exchange energy by counting unlike bonds before and after a distant swap.
def unlike_bonds(occupation):
    return int((occupation[:, None] != occupation[neighbours]).sum() // 2)


swapped = corner.copy()
far_a = lookup[4, 3, 3]
swapped[lookup[0, 0, 0]], swapped[far_a] = False, True
lost_bonds = unlike_bonds(corner) - unlike_bonds(swapped)
assert lost_bonds == 8
exchange_ev = lost_bonds * w_ev


def antisites_per_cell(b_per_cell):
    excess = b_per_cell - 1
    factor = np.exp(-exchange_ev / kT)
    balance = lambda n: n * (n - excess) - factor * (3 - n) * (1 - n + excess)
    return brentq(balance, max(excess, 0.0), 0.9)


n_equilibrium = antisites_per_cell(1.0)
n_dilute = np.sqrt(3) * np.exp(-exchange_ev / (2 * kT))
assert abs(n_dilute / n_equilibrium - 1) < 0.05
cell_total, pairs = 20000, np.arange(3000)


def log_choose(total, chosen):
    return gammaln(total + 1) - gammaln(chosen + 1) - gammaln(total - chosen + 1)


log_weight = (log_choose(3 * cell_total, pairs) + log_choose(cell_total, pairs)
              - pairs * exchange_ev / kT)
weight = np.exp(log_weight - log_weight.max())
n_counted = np.sum(pairs * weight) / weight.sum() / cell_total
assert abs(n_counted / n_equilibrium - 1) < 0.01

# Full alloy: ordered with interactions, then random with w = 0, same lattice.
order = simulate(lattice, w_ev / kT, True, False, 4000, 12000, 300, 23)
random_alloy = simulate(lattice, 0.0, False, False, 500, 3000, 300, 37)
assert abs(random_alloy["ratio"] - 1) < 0.05
assert order["ratio"] > 3 * order["error"]
assert order["ratio"] + 5 * order["error"] < 0.1
assert 1 / 3 < order["antisite"] / n_equilibrium < 3
b_efficiency = order["b_square"] / (2 * order["b_jumps"])
assert 0 < b_efficiency < 1

# Gibbs-Duhem relation. The flux ratio equals D_A/D_B only if cross terms and
# correlations between different atoms are neglected as well.
amount_a, amount_b, x, omega = sp.symbols("amount_a amount_b x omega", positive=True)
total = amount_a + amount_b
energy = (amount_a * sp.log(amount_a / total) + amount_b * sp.log(amount_b / total)
          + omega * amount_a * amount_b / total)
potentials = [sp.diff(energy, q).subs({amount_a: x, amount_b: 1 - x})
              for q in (amount_a, amount_b)]
assert sp.simplify(x * sp.diff(potentials[0], x)
                   + (1 - x) * sp.diff(potentials[1], x)) == 0

# Film numbers.
ratio = order["ratio"]
vacancy_fraction = np.exp(-formation_ev / kT)
jump_rate = attempt * np.exp(-migration_ev / kT)
d_a = 2 / 3 * (edge_nm * 1e-7)**2 * f_limit * vacancy_fraction * jump_rate
d_b = ratio * d_a
length_a, length_b = [np.sqrt(2 * d * hours * 3600) * 1e7 for d in (d_a, d_b)]
a_flux_share = 1 / (1 + ratio)

# Sizes of neglected effects.
rich_fraction = antisites_per_cell(1.04) / 1.04
barrier_advantage = kT * np.log(1 / ratio)
second_penalty = kT * np.log(1 / (2 / 3 * f_limit * ratio))
short_factor, boundary_nm, grain_nm = 0.6, 0.5, 50.0
dislocations, core_nm = 1e8, 0.5
fast_ratio = np.exp((1 - short_factor) * (formation_ev + migration_ev) / kT)
boundary_ratio = 2 * boundary_nm / grain_nm * fast_ratio
dislocation_ratio = dislocations * np.pi * (core_nm * 1e-7)**2 * fast_ratio

print(f"A site: A neighbours {a_to_a}, B neighbours {a_to_b} (count)")
print(f"B site: A neighbours {b_to_a}, B neighbours {b_to_b} (count)")
print(f"Test cell: A sites {(~corner).sum()}, B sites {corner.sum()} (count)")
print(f"Connected pieces: A {a_pieces}, B {b_pieces} (count)")
print(f"B pieces with second-neighbour jumps: {b_second} (count)")
print(f"Vacancy D/(a^2 Gamma) from density wave: {vacancy_d:.5f}")
print(f"f, cells of edge 4, 6, 8, 10: {f4:.4f} {f6:.4f} {f8:.4f} {f10:.4f}")
print(f"f, large-cell limit: {f_limit:.4f}")
print(f"f, simulation with edge 4: {f_simulated:.4f}")
print(f"Temperature: {temperature:.0f} K; anneal: {hours:.0f} h")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Cube edge: {edge_nm:.3f} nm; unlike-pair gain w: {w_ev:.3f} eV")
print(f"Vacancy formation: {formation_ev:.2f} eV; migration: {migration_ev:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Unlike bonds lost by distant exchange: {lost_bonds} (count)")
print(f"Exchange energy: {exchange_ev:.3f} eV")
print(f"Antisite B fraction, mass action: {n_equilibrium:.5f}")
print(f"Antisite B fraction, dilute formula: {n_dilute:.5f}")
print(f"Antisite B fraction, state counting: {n_counted:.5f}")
print(f"Antisite B fraction, alloy simulation: {order['antisite']:.5f}")
print(f"Ordered D_B/D_A in the test cell, not converged in cell size: {ratio:.5f}")
print(f"Standard error of ordered D_B/D_A: {order['error']:.5f}")
print(f"Ordered D_A/D_B in the test cell: {1 / ratio:.0f}")
print(f"Random-alloy D_B/D_A: {random_alloy['ratio']:.3f}")
print(f"Standard error of random-alloy ratio: {random_alloy['error']:.3f}")
print(f"B squared displacement / uncorrelated value: {b_efficiency:.4f}")
print(f"Vacancy fraction: {vacancy_fraction:.3e}")
print(f"Jump rate per neighbouring vacancy: {jump_rate:.3e} 1/s")
print(f"D_A: {d_a:.3e} cm2/s")
print(f"D_B: {d_b:.3e} cm2/s")
print(f"Diffusion length sqrt(2Dt), A: {length_a:.2f} nm")
print(f"Diffusion length sqrt(2Dt), B: {length_b:.2f} nm")
print(f"Share of atomic flux carried by A, cross terms neglected: {100 * a_flux_share:.2f} %")
print(f"Antisite B fraction at 26% B, mass action without interactions: {rich_fraction:.4f}")
print(f"Approximate lower bound on B barrier advantage for equal D: {barrier_advantage:.3f} eV")
print(f"Second-neighbour penalty at equal B flux: {second_penalty:.3f} eV")
print(f"Short-circuit / lattice activation energy: {short_factor:.1f}")
print(f"Boundary width: {boundary_nm:.1f} nm; grain size: {grain_nm:.0f} nm")
print(f"Dislocations: {dislocations:.1e} 1/cm2; core radius: {core_nm:.1f} nm")
print(f"Short-circuit D / lattice D_A: {fast_ratio:.2e}")
print(f"Grain-boundary / lattice A transport: {boundary_ratio:.2e}")
print(f"Dislocation / lattice A transport: {dislocation_ratio:.2f}")
print("finished without a failed check")
```

Running it gives:

```
A site: A neighbours 8, B neighbours 4 (count)
B site: A neighbours 12, B neighbours 0 (count)
Test cell: A sites 192, B sites 64 (count)
Connected pieces: A 1, B 64 (count)
B pieces with second-neighbour jumps: 1 (count)
Vacancy D/(a^2 Gamma) from density wave: 0.66666
f, cells of edge 4, 6, 8, 10: 0.6944 0.6906 0.6896 0.6893
f, large-cell limit: 0.6889
f, simulation with edge 4: 0.6921
Temperature: 550 K; anneal: 10 h
Thermal energy kT: 0.04740 eV
Cube edge: 0.375 nm; unlike-pair gain w: 0.062 eV
Vacancy formation: 0.90 eV; migration: 0.75 eV
Attempt frequency: 1.0e+13 1/s
Unlike bonds lost by distant exchange: 8 (count)
Exchange energy: 0.496 eV
Antisite B fraction, mass action: 0.00919
Antisite B fraction, dilute formula: 0.00925
Antisite B fraction, state counting: 0.00918
Antisite B fraction, alloy simulation: 0.02085
Ordered D_B/D_A in the test cell, not converged in cell size: 0.04165
Standard error of ordered D_B/D_A: 0.00136
Ordered D_A/D_B in the test cell: 24
Random-alloy D_B/D_A: 0.998
Standard error of random-alloy ratio: 0.011
B squared displacement / uncorrelated value: 0.0659
Vacancy fraction: 5.664e-09
Jump rate per neighbouring vacancy: 1.341e+06 1/s
D_A: 4.907e-18 cm2/s
D_B: 2.044e-19 cm2/s
Diffusion length sqrt(2Dt), A: 5.94 nm
Diffusion length sqrt(2Dt), B: 1.21 nm
Share of atomic flux carried by A, cross terms neglected: 96.00 %
Antisite B fraction at 26% B, mass action without interactions: 0.0404
Approximate lower bound on B barrier advantage for equal D: 0.151 eV
Second-neighbour penalty at equal B flux: 0.188 eV
Short-circuit / lattice activation energy: 0.6
Boundary width: 0.5 nm; grain size: 50 nm
Dislocations: 1.0e+08 1/cm2; core radius: 0.5 nm
Short-circuit D / lattice D_A: 1.12e+06
Grain-boundary / lattice A transport: 2.23e+04
Dislocation / lattice A transport: 0.88
finished without a failed check
```
